# Crossings of Two Displaced Trap Parabolas with Unequal Curvatures: a program that tests the result

```python
"""Crossings of two displaced parabolas with unequal curvatures (charge trap).

V1(q) = k1 q^2/2            electron in the channel, trap empty
V2(q) = k2 (q-d)^2/2 + dE   electron captured
Result under test: with D = k1 k2 d^2 + 2 (k1-k2) dE and k1 != k2 there are
two crossings for D > 0, one for D = 0, none for D < 0; for k1 = k2 and d > 0
there is always one.  S1 = k1 d^2/2 and S2 = k2 d^2/2 are relaxation energies.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_hermite, factorial


def gap(q, k1, k2, d):
    """V1 - V2 + dE: crossings are the points where this equals dE."""
    return 0.5 * k1 * q**2 - 0.5 * k2 * (q - d)**2


def discriminant(k1, k2, d, dE):
    return k1 * k2 * d**2 + 2 * (k1 - k2) * dE


def crossings(k1, k2, d, dE):
    """Derived formula; the near crossing comes first."""
    if k1 == k2:
        return [d / 2 + dE / (k1 * d)]
    D = discriminant(k1, k2, d, dE)
    if D < 0:
        return []
    s = np.sqrt(D)
    return [(k2 * d**2 + 2 * dE) / (k2 * d + s), -(k2 * d + s) / (k1 - k2)]


GRID = np.tan(np.linspace(-np.pi / 2 + 1e-3, np.pi / 2 - 1.1e-3, 20001))


def searched_crossings(k1, k2, d, dE):
    """Independent search: sign changes of V1 - V2, then bracketing."""
    def difference(q):
        return 0.5 * k1 * q**2 - (0.5 * k2 * (q - d)**2 + dE)
    sign = np.sign(difference(GRID))
    cells = np.nonzero(sign[:-1] * sign[1:] < 0)[0]
    return [brentq(difference, GRID[i], GRID[i + 1]) for i in cells]


# --- random parameters: count, position, ordering, barriers, safe window
rng = np.random.default_rng(7)
tally = {0: 0, 2: 0}
window_cases = 0
while sum(tally.values()) < 500:
    k1, k2 = rng.uniform(0.2, 4, 2)
    d, dE = rng.uniform(0.3, 2), rng.uniform(-8, 8)
    D = discriminant(k1, k2, d, dE)
    if abs(k1 - k2) < 0.2 or abs(D) < 0.02 * k1 * k2 * d**2:
        continue  # the search grid cannot resolve nearly merged roots
    found = searched_crossings(k1, k2, d, dE)
    assert len(found) == (2 if D > 0 else 0)
    tally[len(found)] += 1
    S1, S2 = 0.5 * k1 * d**2, 0.5 * k2 * d**2
    if found:
        formula = crossings(k1, k2, d, dE)
        assert np.allclose(sorted(found), sorted(formula), rtol=1e-7, atol=1e-8)
        lowest = min(found, key=lambda q: 0.5 * k1 * q**2)
        assert abs(lowest - formula[0]) < 1e-7 * (1 + abs(lowest))
        x = formula[0] / d
        V2_there = 0.5 * k2 * (lowest - d)**2 + dE
        assert np.isclose(S1 * x**2, V2_there, rtol=1e-6, atol=1e-7)
        assert np.isclose(S2 * (1 - x)**2, 0.5 * k1 * lowest**2 - dE,
                          rtol=1e-6, atol=1e-7)
        for q in found:
            h = 1e-4
            slope = (gap(q + h, k1, k2, d) - gap(q - h, k1, k2, d)) / (2 * h)
            assert np.isclose(abs(slope), np.sqrt(D), rtol=1e-5)
    if -S2 < dE < S1:
        window_cases += 1
        assert len(found) == 2 and sum(0 < q < d for q in found) == 1
assert min(tally.values()) > 30 and window_cases > 30

# --- equal curvatures, and no displacement
for dE in (-3.0, 0.4, 5.0):
    found = searched_crossings(1.3, 1.3, 0.8, dE)
    assert len(found) == 1
    assert np.isclose(found[0], crossings(1.3, 1.3, 0.8, dE)[0])
    nearly = crossings(1.3 * (1 + 1e-8), 1.3, 0.8, dE)
    assert np.isclose(nearly[0], found[0], rtol=1e-5) and abs(nearly[1]) > 1e6
for k1, k2, dE in ((2, 1, 0.7), (2, 1, -0.7), (1, 2, 0.7), (1, 2, -0.7)):
    found = searched_crossings(k1, k2, 0.0, dE)
    assert len(found) == (2 if (k1 - k2) * dE > 0 else 0)
    if found:
        assert np.allclose(sorted(found), sorted(crossings(k1, k2, 0.0, dE)))


def tangency(S1, S2):
    """Threshold dE, position in units of d, and capture barrier."""
    x = -S2 / (S1 - S2)
    return -S1 * S2 / (S1 - S2), x, S1 * x**2


for S1, S2 in ((0.40, 0.25), (0.25, 0.40), (2.5, 2.0)):
    side = np.sign(S1 - S2)
    best = minimize_scalar(lambda x: side * gap(x, 2 * S1, 2 * S2, 1.0))
    assert np.isclose(side * best.fun, tangency(S1, S2)[0], rtol=1e-7)
    assert np.isclose(best.x, tangency(S1, S2)[1], rtol=1e-4)

# --- example: weakly relaxing defect in hBN under a MoS2 channel (rough)
eV, hbar = const.e, const.hbar
S1, S2, dE0 = 0.40, 0.25, -0.30           # eV
depth = 0.7                               # nm
phonon1, mass_u, temperature = 0.12, 12.0, 300.0
breakdown = 10.0                          # MV/cm, rough
kT = const.k * temperature / eV           # eV
omega1 = phonon1 * eV / hbar
k1_SI = mass_u * const.atomic_mass * omega1**2
d_SI = np.sqrt(2 * S1 * eV / k1_SI)
k2_SI = 2 * S2 * eV / d_SI**2
phonon2 = hbar * np.sqrt(k2_SI / (mass_u * const.atomic_mass)) / eV
drop = 0.1 * depth                        # eV per MV/cm


def energy_offset(field):
    return dE0 - drop * field


threshold, x_touch, barrier_touch = tangency(S1, S2)
field_touch = (dE0 - threshold) / drop
field_zero_barrier = (dE0 + S2) / drop
field_none = 8.0
assert len(searched_crossings(2*S1, 2*S2, 1.0, energy_offset(field_touch - 0.1))) == 2
assert len(searched_crossings(2*S1, 2*S2, 1.0, energy_offset(field_touch + 0.1))) == 0
assert len(searched_crossings(2*S1, 2*S2, 1.0, energy_offset(field_none))) == 0
barriers = [min(S1 * x**2 for x in
                searched_crossings(2*S1, 2*S2, 1.0, energy_offset(F)))
            for F in np.linspace(0, 5, 11)]
assert np.all(np.diff(barriers) > 0)      # barrier grows with field here

print("INPUTS (rough, round)")
print(f"S1, S2 = {S1:.2f}, {S2:.2f} eV; offset at F=0 = {dE0:.2f} eV")
print(f"trap depth = {depth:.1f} nm; temperature = {temperature:.0f} K")
print(f"mode energy 1 = {phonon1:.3f} eV; mode mass = {mass_u:.0f} u")
print(f"rough breakdown field = {breakdown:.0f} MV/cm")
print("DERIVED")
print(f"mode energy 2 = {phonon2:.4f} eV; kT = {kT:.5f} eV")
print(f"k1, k2 = {k1_SI:.1f}, {k2_SI:.1f} N/m; k1/k2 = {k1_SI/k2_SI:.2f}")
print(f"displacement d = {d_SI*1e9:.5f} nm")
print(f"offset change per field = {drop:.3f} eV per MV/cm")
print(f"safe window of offset: {-S2:.2f} to {S1:.2f} eV")
print(f"field of zero capture barrier = {field_zero_barrier:.3f} MV/cm")
print("TWO CROSSINGS (positions in units of d)")
for field in (0.0, 2.0, 4.0):
    dE = energy_offset(field)
    near, far = crossings(k1_SI, k2_SI, d_SI, dE * eV)
    near, far = near / d_SI, far / d_SI
    assert np.allclose(sorted([near, far]),
                       sorted(searched_crossings(2*S1, 2*S2, 1.0, dE)))
    print(f"F = {field:.1f} MV/cm: offset = {dE:.3f} eV,"
          f" S1*S2+(S1-S2)*offset = {S1*S2+(S1-S2)*dE:.5f} eV^2")
    print(f"  near: q/d = {near:.4f}, capture barrier = {S1*near**2:.4f} eV,"
          f" emission = {S2*(1-near)**2:.4f} eV")
    print(f"  far:  q/d = {far:.4f}, capture barrier = {S1*far**2:.4f} eV")
print("ONE CROSSING (tangency)")
print(f"offset = {threshold:.4f} eV at F = {field_touch:.3f} MV/cm")
print(f"q/d = {x_touch:.4f}, capture barrier = {barrier_touch:.4f} eV")
print(f"Boltzmann factor of that barrier = {np.exp(-barrier_touch/kT):.2e}")
print("NO CROSSING")
dE_none = energy_offset(field_none)
print(f"F = {field_none:.1f} MV/cm: offset = {dE_none:.3f} eV,"
      f" S1*S2+(S1-S2)*offset = {S1*S2+(S1-S2)*dE_none:.5f} eV^2")
print("OTHER TRAPS")
t_mirror = tangency(S2, S1)
print(f"S1, S2 = {S2:.2f}, {S1:.2f} eV: tangency offset = {t_mirror[0]:.4f} eV,"
      f" q/d = {t_mirror[1]:.4f}, barrier = {t_mirror[2]:.4f} eV")
oxide = (2.5, 2.0)
t_oxide = tangency(*oxide)
field_oxide = (dE0 - t_oxide[0]) / drop
assert field_oxide > breakdown
print(f"amorphous oxide, S1, S2 = {oxide[0]:.1f}, {oxide[1]:.1f} eV:"
      f" tangency offset = {t_oxide[0]:.2f} eV")
print(f"  same F=0 offset and depth: field needed = {field_oxide:.0f} MV/cm")


# --- neglected: nuclear tunnelling, by thermally averaged overlaps
def classical_density(dE):
    """Thermal average of delta(V1 - V2), per eV."""
    D = discriminant(2 * S1, 2 * S2, 1.0, dE)
    return sum(np.sqrt(S1 / (np.pi * kT)) * np.exp(-S1 * x**2 / kT) / np.sqrt(D)
               for x in crossings(2 * S1, 2 * S2, 1.0, dE))


def gaussian(energy, width):
    return np.exp(-0.5 * (energy / width)**2) / (width * np.sqrt(2 * np.pi))


x_line = np.linspace(-6, 6, 400001)
weight = np.exp(-S1 * x_line**2 / kT)
weight /= weight.sum()
dE_two = energy_offset(2.0)
smeared = np.sum(weight * gaussian(gap(x_line, 2*S1, 2*S2, 1.0) - dE_two, 1e-3))
# smearing the delta function by 1 meV changes the result at the 0.1 % level
assert np.isclose(smeared, classical_density(dE_two), rtol=5e-3)

size = 160
levels = np.arange(size)
y = np.diag(np.sqrt(levels[1:] / 2), 1)
y = y + y.T
ratio = S2 / S1
y_shift = np.sqrt(2 * S1 / phonon1)
shifted = y - y_shift * np.eye(size)
H2 = phonon1 * (np.diag(levels + 0.5) - y @ y / 2 + ratio * shifted @ shifted / 2)
E2, U = np.linalg.eigh(H2)
assert np.allclose(E2[:25], phonon2 * (levels[:25] + 0.5), atol=1e-7)


def oscillator(n, s):
    return (eval_hermite(n, s) * np.exp(-s**2 / 2)
            / np.sqrt(2.0**n * factorial(n) * np.sqrt(np.pi)))


s_line = np.linspace(-14, 18, 20001)
scale = ratio**0.25
for i, f in ((0, 0), (0, 9), (1, 3), (2, 6)):
    product = (oscillator(i, s_line) * np.sqrt(scale)
               * oscillator(f, scale * (s_line - y_shift)))
    overlap = np.sum(product) * (s_line[1] - s_line[0])
    assert np.isclose(overlap**2, U[i, f]**2, rtol=1e-6, atol=1e-10)


def quantum_density(dE, width):
    E1 = phonon1 * (levels[:12] + 0.5)
    p = np.exp(-(E1 - E1[0]) / kT)
    p /= p.sum()
    mismatch = E1[:, None] - E2[None, :40] - dE
    return np.sum(p[:, None] * U[:12, :40]**2 * gaussian(mismatch, width))


print("NEGLECTED: NUCLEAR TUNNELLING (overlap density, 1/eV)")
for field in (2.0, 4.0, field_none):
    dE = energy_offset(field)
    print(f"F = {field:.1f} MV/cm: classical = {classical_density(dE):.3e},"
          f" quantum = {quantum_density(dE, 0.04):.3e} (width 0.04 eV),"
          f" {quantum_density(dE, 0.05):.3e} (0.05 eV)")
assert classical_density(dE_none) == 0
assert quantum_density(dE_none, 0.04) > 1e-3


# --- neglected: cubic term, V1 = S1 x^2 (1 + cubic x) with x = q/d
def turning_points(cubic):
    roots = np.roots([3 * cubic * S1, 2 * (S1 - S2), 2 * S2])
    return [r.real for r in roots if abs(r.imag) < 1e-12
            and 6 * cubic * S1 * r.real + 2 * (S1 - S2) > 0]


critical_cubic = (S1 - S2)**2 / (6 * S1 * S2)
assert len(turning_points(0.99 * critical_cubic)) == 1
assert len(turning_points(1.01 * critical_cubic)) == 0
print("NEGLECTED: CUBIC TERM, V1 = S1 x^2 (1 + c x), x = q/d")
for cubic in (-0.02, 0.02):
    x = turning_points(cubic)[0]
    moved = S1 * x**2 * (1 + cubic * x) - S2 * (1 - x)**2
    print(f"c = {cubic:+.2f}: local threshold offset = {moved:.4f} eV,"
          f" field = {(dE0-moved)/drop:.3f} MV/cm")
print(f"threshold disappears for c above {critical_cubic:.4f}")

# --- neglected: channel degeneracy and electron tunnelling to the trap
permittivity, channel_mass, barrier_height, barrier_mass = 3.5, 0.5, 2.5, 0.5
density = permittivity * const.epsilon_0 * field_touch * 1e8 / const.e
states = 2 * channel_mass * const.m_e / (np.pi * hbar**2) * eV  # two valleys
fermi = kT * np.log(np.expm1(density / (states * kT)))


def occupation(E):
    return 1 / (np.exp((E - fermi) / kT) + 1)


filled = quad(occupation, 0, 1.0)[0]
assert np.isclose(filled * states, density, rtol=1e-6)
mean_energy = quad(lambda E: E * occupation(E), 0, 1.0)[0] / filled
action = quad(lambda s: np.sqrt(2 * barrier_mass * const.m_e * eV
                                * (barrier_height - 0.1 * field_touch * s)),
              0, depth)[0] * 1e-9 / hbar
print("NEGLECTED: CHANNEL AND TUNNELLING, at the tangency field")
print(f"rough inputs: permittivity {permittivity}, channel mass {channel_mass} m_e,"
      f" 2 valleys")
print(f"  barrier {barrier_height} eV, barrier mass {barrier_mass} m_e")
print(f"sheet density = {density*1e-4:.2e} cm^-2; Fermi energy = {fermi:.4f} eV")
print(f"mean kinetic energy = {mean_energy:.4f} eV;"
      f" threshold field lower by {mean_energy/drop:.3f} MV/cm")
print(f"electron tunnelling factor to the trap = {np.exp(-2*action):.2e}")
print(f"tangency field / breakdown field = {field_touch/breakdown:.2f}")
print("all good")
```

Running it gives:

```
INPUTS (rough, round)
S1, S2 = 0.40, 0.25 eV; offset at F=0 = -0.30 eV
trap depth = 0.7 nm; temperature = 300 K
mode energy 1 = 0.120 eV; mode mass = 12 u
rough breakdown field = 10 MV/cm
DERIVED
mode energy 2 = 0.0949 eV; kT = 0.02585 eV
k1, k2 = 662.3, 413.9 N/m; k1/k2 = 1.60
displacement d = 0.01391 nm
offset change per field = 0.070 eV per MV/cm
safe window of offset: -0.25 to 0.40 eV
field of zero capture barrier = -0.714 MV/cm
TWO CROSSINGS (positions in units of d)
F = 0.0 MV/cm: offset = -0.300 eV, S1*S2+(S1-S2)*offset = 0.05500 eV^2
  near: q/d = -0.1032, capture barrier = 0.0043 eV, emission = 0.3043 eV
  far:  q/d = -3.2301, capture barrier = 4.1735 eV
F = 2.0 MV/cm: offset = -0.440 eV, S1*S2+(S1-S2)*offset = 0.03400 eV^2
  near: q/d = -0.4374, capture barrier = 0.0765 eV, emission = 0.5165 eV
  far:  q/d = -2.8959, capture barrier = 3.3546 eV
F = 4.0 MV/cm: offset = -0.580 eV, S1*S2+(S1-S2)*offset = 0.01300 eV^2
  near: q/d = -0.9065, capture barrier = 0.3287 eV, emission = 0.9087 eV
  far:  q/d = -2.4268, capture barrier = 2.3557 eV
ONE CROSSING (tangency)
offset = -0.6667 eV at F = 5.238 MV/cm
q/d = -1.6667, capture barrier = 1.1111 eV
Boltzmann factor of that barrier = 2.16e-19
NO CROSSING
F = 8.0 MV/cm: offset = -0.860 eV, S1*S2+(S1-S2)*offset = -0.02900 eV^2
OTHER TRAPS
S1, S2 = 0.25, 0.40 eV: tangency offset = 0.6667 eV, q/d = 2.6667, barrier = 1.7778 eV
amorphous oxide, S1, S2 = 2.5, 2.0 eV: tangency offset = -10.00 eV
  same F=0 offset and depth: field needed = 139 MV/cm
NEGLECTED: NUCLEAR TUNNELLING (overlap density, 1/eV)
F = 2.0 MV/cm: classical = 3.118e-01, quantum = 9.446e-01 (width 0.04 eV), 9.974e-01 (0.05 eV)
F = 4.0 MV/cm: classical = 2.922e-05, quantum = 2.358e-01 (width 0.04 eV), 2.368e-01 (0.05 eV)
F = 8.0 MV/cm: classical = 0.000e+00, quantum = 1.428e-03 (width 0.04 eV), 1.729e-03 (0.05 eV)
NEGLECTED: CUBIC TERM, V1 = S1 x^2 (1 + c x), x = q/d
c = -0.02: local threshold offset = -0.6355 eV, field = 4.793 MV/cm
c = +0.02: local threshold offset = -0.7140 eV, field = 5.915 MV/cm
threshold disappears for c above 0.0375
NEGLECTED: CHANNEL AND TUNNELLING, at the tangency field
rough inputs: permittivity 3.5, channel mass 0.5 m_e, 2 valleys
  barrier 2.5 eV, barrier mass 0.5 m_e
sheet density = 1.01e+13 cm^-2; Fermi energy = 0.0114 eV
mean kinetic energy = 0.0325 eV; threshold field lower by 0.465 MV/cm
electron tunnelling factor to the trap = 4.45e-04
tangency field / breakdown field = 0.52
all good
```
